**Spin integration of CCSD for a UHF reference**

The program generates the UHF-CCSD equations from spin-orbital terms by enumerating index spins, reordering tensors to the blocks αα, αβ and ββ, and merging equal terms. Lower-case indices are α and upper-case β; `f` and `v` are the T1-dressed Fock matrix and antisymmetrized integrals, and `t` the doubles amplitudes. For a random S_z-conserving Hamiltonian it asserts that the energy and all five residual blocks agree with exp(−T) H exp(T) built in Fock space; the largest deviation is 2.7e-15. It also asserts that following spin along the drawn paths of the unreordered terms fails, with an αβ error of 2.87 in model units. For the Cr septet with the LANL2DZ basis and core potential, it asserts agreement of the UHF, MP2 and CCSD energies with PySCF. In this small basis the CCSD correlation energy is −0.20327 Ry (−2.766 eV), with αα, αβ and ββ doubles parts of similar size. Neither result is converged with respect to the basis: with the same core potential, LANL2TZ plus one f shell gives −0.766 Ry, with parts of −0.221, −0.478 and −0.068 Ry, so the αβ part dominates.

## Program and output

```python
"""Automatic spin integration of the CCSD equations for a UHF reference.

Result under test: summing every spin-orbital CCSD term over all index spins
that conserve S_z at each vertex, reordering tensors to the blocks aa, ab, bb
and merging equal terms gives the exact UHF-CCSD residuals.

Symbols: i,j,k,l occupied; a,b,c,d virtual; lower case = alpha spin, upper
case = beta spin.  f, v: Fock matrix and antisymmetrized integrals <pq||rs>
of exp(-T1) H exp(T1); t: doubles amplitudes.  "t:ab,ij" means t_ij^ab.
P(ij) X = X - X(i<->j).  Energies of the atom are in rydberg (Ry).
"""
from fractions import Fraction
from itertools import product

import numpy as np
import scipy.sparse as sp
from scipy import constants
from pyscf import cc, gto, mp, scf

ENERGY = [("1/4", "", "v:kl,cd t:cd,kl")]
SINGLES = [("1", "", "f:a,i"),
           ("1", "", "f:k,c t:ac,ik"),
           ("1/2", "", "v:ak,cd t:cd,ik"),
           ("-1/2", "", "v:kl,ic t:ac,kl")]
DOUBLES = [("1", "", "v:ab,ij"),
           ("1", "ab", "f:b,c t:ac,ij"),
           ("-1", "ij", "f:k,j t:ab,ik"),
           ("1/2", "", "v:ab,cd t:cd,ij"),
           ("1/2", "", "v:kl,ij t:ab,kl"),
           ("1", "ab ij", "v:kb,cj t:ac,ik"),
           ("1/2", "ab ij", "v:kl,cd t:ac,ik t:db,lj"),
           ("1/4", "", "v:kl,cd t:cd,ij t:ab,kl"),
           ("-1/2", "ab", "v:kl,cd t:ac,ij t:bd,kl"),
           ("-1/2", "ij", "v:kl,cd t:ab,ik t:cd,jl")]
PAIR_SPINS = {"aa": (0, 0), "ab": (0, 1), "bb": (1, 1)}
AMPLITUDES = ("a", "b", "aa", "ab", "bb")


# ---------------------------------------------------------------- generator
def swap(text, pair):
    x, y = pair
    return text.translate(str.maketrans(x + y + x.upper() + y.upper(),
                                        y + x + y.upper() + x.upper()))


def images(text, pairs):
    """All products of the given transpositions, with their parity."""
    result = [(1, text)]
    for pair in pairs.split():
        result += [(-sign, swap(item, pair)) for sign, item in result]
    return result


def reorder(text):
    """Alpha before beta, then alphabetical, in each pair; sign is tracked."""
    sign, factors = 1, []
    for word in text.split():
        name, indices = word.split(":")
        halves = []
        for half in indices.split(","):
            ordered = "".join(sorted(half, key=lambda x: (x.isupper(), x)))
            sign *= 1 if ordered == half else -1
            halves.append(ordered)
        factors.append(name + ":" + ",".join(halves))
    factors.sort(key=lambda w: (w[0] == "t", w.lower(), w))
    return sign, " ".join(factors)


def spin_allowed(text, along_path):
    for word in text.split():
        upper, lower = word.split(":")[1].split(",")
        up = [x.isupper() for x in upper]
        low = [x.isupper() for x in lower]
        if sum(up) != sum(low) or (along_path and up != low):
            return False
    return True


def spin_integrate(terms, external, beta, along_path=False):
    """beta lists the external letters of beta spin."""
    same_spin = beta in ("", external)
    merged, tried, kept = {}, 0, 0
    for coefficient, perms, text in terms:
        group = perms if same_spin else ""
        starts = [(1, text)] if same_spin else images(text, perms)
        dummies = sorted({x for x in text if x in "klcd"})
        for parity, start in starts:
            for spins in product((0, 1), repeat=len(dummies)):
                up = beta + "".join(x for x, s in zip(dummies, spins) if s)
                labelled = start.translate(str.maketrans(up, up.upper()))
                tried += 1
                if not spin_allowed(labelled, along_path):
                    continue
                kept += 1
                candidates = []
                for sign, item in images(labelled, group):
                    for _, renamed in images(item, "kl cd"):
                        order_sign, form = reorder(renamed)
                        candidates.append((form.lower(), form,
                                           sign * order_sign))
                _, form, sign = min(candidates)
                key = (group, form)
                merged[key] = (merged.get(key, Fraction(0))
                               + parity * sign * Fraction(coefficient))
    return {k: c for k, c in merged.items() if c != 0}, tried, kept


# ---------------------------------------------------------------- evaluator
def evaluate(equation, output, blocks, nocc):
    groups = {}
    for (perms, text), coefficient in equation.items():
        operands, subscripts = [], []
        for word in text.split():
            name, indices = word.split(":")
            indices = indices.replace(",", "")
            upper = indices[:len(indices) // 2]
            spin = "".join("b" if x.isupper() else "a" for x in upper)
            array = blocks[name + spin]
            if name != "t":
                array = array[tuple(
                    slice(0, nocc[x.isupper()]) if x.lower() in "ijkl"
                    else slice(nocc[x.isupper()], None) for x in indices)]
            operands.append(array)
            subscripts.append(indices)
        value = np.einsum(",".join(subscripts) + "->" + output,
                          *operands, optimize=True)
        groups[perms] = groups.get(perms, 0.0) + float(coefficient) * value
    total = 0.0
    for perms, array in groups.items():
        for pair in perms.split():
            axes = (0, 1) if pair == "ab" else (2, 3)
            array = array - array.swapaxes(*axes)
        total = total + array
    return total


def dress(h, v, t, nocc):
    """Spin blocks of exp(-T1) H exp(T1) and its reference expectation."""
    left, right = [], []
    for s, name in enumerate("ab"):
        shift = np.zeros_like(h[s])
        shift[nocc[s]:, :nocc[s]] = t[name]
        left.append(np.eye(len(shift)) - shift)
        right.append(np.eye(len(shift)) + shift)
    w = {k: np.einsum("Pp,Qq,pqrs,rR,sS->PQRS", left[x], left[y], v[k],
                      right[x], right[y], optimize=True)
         for k, (x, y) in PAIR_SPINS.items()}
    one = [left[s] @ h[s] @ right[s] for s in (0, 1)]
    na, nb = nocc
    fa = (one[0] + np.einsum("pkqk->pq", w["aa"][:, :na, :, :na])
          + np.einsum("pkqk->pq", w["ab"][:, :nb, :, :nb]))
    fb = (one[1] + np.einsum("pkqk->pq", w["bb"][:, :nb, :, :nb])
          + np.einsum("kpkq->pq", w["ab"][:na, :, :na, :]))
    reference = 0.5 * (np.trace((one[0] + fa)[:na, :na])
                       + np.trace((one[1] + fb)[:nb, :nb]))
    blocks = {"v" + k: x for k, x in w.items()}
    blocks.update({"fa": fa, "fb": fb})
    blocks.update({"t" + k: t[k] for k in PAIR_SPINS})
    return blocks, reference


def residuals(h, v, t, nocc, equations):
    blocks, reference = dress(h, v, t, nocc)
    values = {k: evaluate(eq, out, blocks, nocc)
              for k, (eq, out) in equations.items()}
    return reference + values.pop("energy"), values, blocks, reference


# ------------------------------------------- definition in full Fock space
def fock_space_residuals(h, v, t, nocc):
    n = len(h[0])
    parity = sp.csr_matrix(np.diag([1.0, -1.0]))
    lowering = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    unit = sp.identity(2, format="csr")
    ann = []
    for p in range(2 * n):
        op = sp.identity(1, format="csr")
        for q in range(2 * n):
            factor = parity if q < p else lowering if q == p else unit
            op = sp.kron(op, factor, format="csr")
        ann.append(op)
    pair = {(k, r, s): ann[y * n + s] @ ann[x * n + r]
            for k, (x, y) in PAIR_SPINS.items()
            for r in range(n) for s in range(n)}
    dim = 4 ** n

    def operator(one, two):
        total = sp.csr_matrix((dim, dim))
        for s in (0, 1):
            for p, q in product(range(n), repeat=2):
                if one[s][p, q] != 0:
                    total = total + one[s][p, q] * (
                        ann[s * n + p].T @ ann[s * n + q])
        for k, (x, y) in PAIR_SPINS.items():
            weight = 0.25 if x == y else 1.0
            for p, q in product(range(n), repeat=2):
                if not two[k][p, q].any():
                    continue
                inner = sp.csr_matrix((dim, dim))
                for r, s in product(range(n), repeat=2):
                    if two[k][p, q, r, s] != 0:
                        inner = inner + two[k][p, q, r, s] * pair[k, r, s]
                total = total + weight * (pair[k, p, q].T @ inner)
        return total

    one_t = [np.zeros((n, n)) for _ in range(2)]
    for s, name in enumerate("ab"):
        one_t[s][nocc[s]:, :nocc[s]] = t[name]
    two_t = {}
    for k, (x, y) in PAIR_SPINS.items():
        two_t[k] = np.zeros((n,) * 4)
        two_t[k][nocc[x]:, nocc[y]:, :nocc[x], :nocc[y]] = t[k]
    hamiltonian, cluster = operator(h, v), operator(one_t, two_t)

    reference = np.zeros(dim)
    reference[0] = 1.0
    for s in (0, 1):
        for p in range(nocc[s]):
            reference = ann[s * n + p].T @ reference

    def exponential(sign, vector):
        result, term = vector.copy(), vector
        for order in range(1, 9):
            term = sign * (cluster @ term) / order
            result = result + term
        return result

    state = exponential(-1, hamiltonian @ exponential(1, reference))
    values = {}
    for s, name in enumerate("ab"):
        values[name] = np.zeros_like(t[name])
        for a, i in np.ndindex(t[name].shape):
            bra = ann[s * n + nocc[s] + a].T @ (ann[s * n + i] @ reference)
            values[name][a, i] = bra @ state
    for k, (x, y) in PAIR_SPINS.items():
        values[k] = np.zeros_like(t[k])
        for a, b, i, j in np.ndindex(t[k].shape):
            bra = pair[k, nocc[x] + a, nocc[y] + b].T @ (
                pair[k, i, j] @ reference)
            values[k][a, b, i, j] = bra @ state
    return reference @ state, values


# ------------------------------------------------------------------- solver
def solve(h, v, nocc, equations):
    n = len(h[0])
    nvir = [n - nocc[0], n - nocc[1]]
    t = {name: np.zeros((nvir[s], nocc[s])) for s, name in enumerate("ab")}
    for k, (x, y) in PAIR_SPINS.items():
        t[k] = np.zeros((nvir[x], nvir[y], nocc[x], nocc[y]))
    blocks, _ = dress(h, v, t, nocc)
    eps = [np.diag(blocks["fa"]), np.diag(blocks["fb"])]
    occ = [eps[s][:nocc[s]] for s in (0, 1)]
    vir = [eps[s][nocc[s]:] for s in (0, 1)]
    gap = {name: occ[s][None, :] - vir[s][:, None]
           for s, name in enumerate("ab")}
    for k, (x, y) in PAIR_SPINS.items():
        gap[k] = (occ[x][None, None, :, None] + occ[y][None, None, None, :]
                  - vir[x][:, None, None, None] - vir[y][None, :, None, None])
    energies, history = [], []
    for _ in range(100):
        energy, res, blocks, reference = residuals(h, v, t, nocc, equations)
        energies.append(energy)
        step = {k: res[k] / gap[k] for k in AMPLITUDES}
        error = np.concatenate([step[k].ravel() for k in AMPLITUDES])
        if np.linalg.norm(error) < 1e-8:
            return t, energies, blocks, reference
        trial = np.concatenate([(t[k] + step[k]).ravel() for k in AMPLITUDES])
        history = (history + [(trial, error)])[-8:]
        m = len(history)
        errors = np.array([e for _, e in history])
        overlap = errors @ errors.T
        matrix = np.ones((m + 1, m + 1))
        matrix[m, m] = 0.0
        matrix[:m, :m] = overlap / overlap.diagonal().max()
        rhs = np.zeros(m + 1)
        rhs[m] = 1.0
        weights = np.linalg.lstsq(matrix, rhs, rcond=1e-14)[0][:m]
        mixed = sum(w * x for w, (x, _) in zip(weights, history))
        position, new = 0, {}
        for k in AMPLITUDES:
            new[k] = mixed[position:position + t[k].size].reshape(t[k].shape)
            position += t[k].size
        t = new
    raise AssertionError("CCSD iterations did not converge")


def antisymmetrize(x):
    x = x - x.transpose(1, 0, 2, 3)
    return x - x.transpose(0, 1, 3, 2)


# -------------------------------------------------- generate the equations
requests = {"energy": (ENERGY, "", ""),
            "a": (SINGLES, "ai", ""), "b": (SINGLES, "ai", "ai"),
            "aa": (DOUBLES, "abij", ""), "ab": (DOUBLES, "abij", "bj"),
            "bb": (DOUBLES, "abij", "abij")}
equations, counts = {}, {}
for name, (terms, external, beta) in requests.items():
    equation, tried, kept = spin_integrate(terms, external, beta)
    output = "".join(x.upper() if x in beta else x for x in external)
    equations[name] = (equation, output)
    counts[name] = (tried, kept, len(equation))

print("lower case = alpha, upper case = beta; f, v dressed by T1")
for name in ("a", "aa", "ab"):
    print("block %s: %d labelings tried, %d allowed, %d merged terms"
          % ((name,) + counts[name]))
    lines = []
    for (perms, text), c in equations[name][0].items():
        operators = "".join("P(%s)" % p for p in perms.split())
        body = text.replace(":", "[").replace(" ", "] ") + "]"
        lines.append(("+" if c > 0 else "") + str(c) + " "
                     + (operators + " " if operators else "") + body)
    for start in range(0, len(lines), 2):
        print("  " + " ; ".join(lines[start:start + 2]))

# ------------------------------ test against the definition, random operator
rng = np.random.default_rng(7)
size, nocc = 5, (3, 2)
h = [rng.normal(size=(size, size)) for _ in range(2)]
v = {k: 0.3 * rng.normal(size=(size,) * 4) for k in PAIR_SPINS}
t = {name: 0.3 * rng.normal(size=(size - nocc[s], nocc[s]))
     for s, name in enumerate("ab")}
for k, (x, y) in PAIR_SPINS.items():
    t[k] = 0.3 * rng.normal(size=(size - nocc[x], size - nocc[y],
                                  nocc[x], nocc[y]))
for k in ("aa", "bb"):
    v[k], t[k] = antisymmetrize(v[k]), antisymmetrize(t[k])
energy, generated, blocks, _ = residuals(h, v, t, nocc, equations)
exact_energy, exact = fock_space_residuals(h, v, t, nocc)
deviation = max(np.abs(generated[k] - exact[k]).max() for k in AMPLITUDES)
deviation = max(deviation, abs(energy - exact_energy))
assert deviation < 1e-9
path_equation, _, path_kept = spin_integrate(DOUBLES, "abij", "bj", True)
path_value = evaluate(path_equation, "aBiJ", blocks, nocc)
path_error = np.abs(path_value - exact["ab"]).max()
assert path_error > 1e-2
print("random model, largest ab residual: %.4f (model unit)"
      % np.abs(exact["ab"]).max())
print("random model, error of generated equations: %.1e (model unit)"
      % deviation)
print("path-following rule: %d labelings, ab error %.4f (model unit)"
      % (path_kept, path_error))

# ------------------------------------------------ chromium atom, septet
mol = gto.M(atom="Cr 0 0 0", basis="lanl2dz", ecp="lanl2dz", spin=6,
            verbose=0)
mf = scf.UHF(mol)
mf.conv_tol = 1e-12
mf.max_cycle = 200
mf.kernel()
assert mf.converged
spin_square = mf.spin_square()[0]
assert abs(spin_square - 12.0) < 0.05
ry = 2.0  # one hartree is two rydberg by definition of the units
orbitals = mf.mo_coeff
nocc = tuple(int(x) for x in mol.nelec)
core = mf.get_hcore()
eri = mol.intor("int2e")
h = [ry * c.T @ core @ c for c in orbitals]
v = {}
for k, (x, y) in PAIR_SPINS.items():
    plain = ry * np.einsum("pqrs,pP,rQ,qR,sS->PQRS", eri, orbitals[x],
                           orbitals[y], orbitals[x], orbitals[y],
                           optimize=True)
    v[k] = plain - plain.transpose(0, 1, 3, 2) if x == y else plain

is_d = np.array(["d" in label[2] for label in mol.ao_labels(fmt=None)])
occupied = orbitals[0][:, :nocc[0]][is_d]
overlap_d = mol.intor("int1e_ovlp")[np.ix_(is_d, is_d)]
d_weight = np.einsum("pi,pq,qi->i", occupied, overlap_d, occupied)
alpha_energies = ry * mf.mo_energy[0][:nocc[0]]
d_energies = alpha_energies[d_weight > 0.5]
s_energy = alpha_energies[d_weight <= 0.5].max()
assert len(d_energies) == 5 and np.ptp(d_energies) < 1e-4

t, energies, blocks, reference = solve(h, v, nocc, equations)
correlation = energies[-1] - energies[0]
mp2 = energies[1] - energies[0]
assert abs(energies[0] - ry * mf.e_tot) < 1e-7
assert abs(mp2 - ry * mp.UMP2(mf).kernel()[0]) < 1e-7
check = cc.UCCSD(mf)
check.conv_tol, check.conv_tol_normt, check.max_cycle = 1e-10, 1e-7, 100
check.kernel()
assert check.converged
assert abs(correlation - ry * check.e_corr) < 1e-6

parts = {}
for key, c in equations["energy"][0].items():
    spin = "".join("b" if x.isupper() else "a" for x in key[1][2:4])
    parts[spin] = float(evaluate({key: c}, "", blocks, nocc))
singles_part = reference - energies[0]
assert abs(sum(parts.values()) + singles_part - correlation) < 1e-9

nvir = [len(h[0]) - x for x in nocc]
full_storage = sum(nocc) ** 2 * sum(nvir) ** 2
block_storage = sum(t[k].size for k in PAIR_SPINS)
ev = constants.physical_constants["Rydberg constant times hc in eV"][0]
print("Cr septet, UHF-CCSD/LANL2DZ with core potential")
print("occupied alpha, beta: %d, %d; virtual alpha, beta: %d, %d"
      % (nocc + tuple(nvir)))
print("doubles array sizes aa, ab, bb: %d, %d, %d"
      % tuple(t[k].size for k in PAIR_SPINS))
print("full spin-orbital array: %d; ratio to blocks: %.2f"
      % (full_storage, full_storage / block_storage))
print("UHF <S^2>: %.5f (hbar^2)" % spin_square)
print("alpha orbital energies 3d, 4s: %.4f, %.4f Ry"
      % (d_energies.mean(), s_energy))
print("UHF energy (with core potential): %.6f Ry" % energies[0])
print("MP2 correlation energy: %.6f Ry" % mp2)
for k in PAIR_SPINS:
    print("CCSD %s doubles part: %.6f Ry; largest |t|: %.4f"
          % (k, parts[k], np.abs(t[k]).max()))
print("CCSD singles part: %.6f Ry" % singles_part)
print("CCSD correlation energy: %.6f Ry = %.4f eV"
      % (correlation, correlation * ev))
print("CCSD total energy: %.6f Ry" % energies[-1])
print("difference from separate UCCSD code: %.1e Ry"
      % abs(correlation - ry * check.e_corr))
print("residual evaluations to convergence: %d" % len(energies))
print("tests ok")
```

It prints:

```
lower case = alpha, upper case = beta; f, v dressed by T1
block a: 21 labelings tried, 9 allowed, 7 merged terms
  +1 f[a,i] ; +1 f[k,c] t[ac,ik]
  +1 f[K,C] t[aC,iK] ; +1/2 v[ak,cd] t[cd,ik]
  +1 v[aK,cD] t[cD,iK] ; +1/2 v[kl,ci] t[ac,kl]
  -1 v[kL,iC] t[aC,kL]
block aa: 81 labelings tried, 18 allowed, 15 merged terms
  +1 v[ab,ij] ; -1 P(ab) f[a,c] t[bc,ij]
  +1 P(ij) f[k,i] t[ab,jk] ; +1/2 v[ab,cd] t[cd,ij]
  +1/2 v[kl,ij] t[ab,kl] ; -1 P(ab)P(ij) v[ak,ci] t[bc,jk]
  +1 P(ab)P(ij) v[aK,iC] t[bC,jK] ; +1/2 P(ab)P(ij) v[kl,cd] t[ac,ik] t[bd,jl]
  +1 P(ab)P(ij) v[kL,cD] t[ac,ik] t[bD,jL] ; +1/2 P(ab)P(ij) v[KL,CD] t[aC,iK] t[bD,jL]
  +1/4 v[kl,cd] t[ab,kl] t[cd,ij] ; -1/2 P(ab) v[kl,cd] t[ac,ij] t[bd,kl]
  -1 P(ab) v[kL,cD] t[ac,ij] t[bD,kL] ; -1/2 P(ij) v[kl,cd] t[ab,ik] t[cd,jl]
  -1 P(ij) v[kL,cD] t[ab,ik] t[cD,jL]
block ab: 177 labelings tried, 41 allowed, 27 merged terms
  +1 v[aB,iJ] ; +1 f[B,C] t[aC,iJ]
  +1 f[a,c] t[cB,iJ] ; -1 f[K,J] t[aB,iK]
  -1 f[k,i] t[aB,kJ] ; +1 v[aB,cD] t[cD,iJ]
  +1 v[kL,iJ] t[aB,kL] ; +1 v[kB,cJ] t[ac,ik]
  -1 v[BK,CJ] t[aC,iK] ; -1 v[aK,cJ] t[cB,iK]
  -1 v[kB,iC] t[aC,kJ] ; -1 v[ak,ci] t[cB,kJ]
  +1 v[aK,iC] t[BC,JK] ; +1 v[kl,cd] t[ac,ik] t[dB,lJ]
  +1 v[kL,cD] t[ac,ik] t[BD,JL] ; +1 v[kL,cD] t[aD,iL] t[cB,kJ]
  +1 v[KL,CD] t[aC,iK] t[BD,JL] ; +1 v[kL,cD] t[aD,kJ] t[cB,iL]
  +1 v[kL,cD] t[aB,kL] t[cD,iJ] ; -1 v[kL,cD] t[aD,iJ] t[cB,kL]
  -1/2 v[KL,CD] t[aC,iJ] t[BD,KL] ; +1/2 v[kl,cd] t[ac,kl] t[dB,iJ]
  -1 v[kL,cD] t[aD,kL] t[cB,iJ] ; -1 v[kL,cD] t[aB,iL] t[cD,kJ]
  -1/2 v[KL,CD] t[aB,iK] t[CD,JL] ; -1/2 v[kl,cd] t[aB,kJ] t[cd,il]
  -1 v[kL,cD] t[aB,kJ] t[cD,iL]
random model, largest ab residual: 4.1076 (model unit)
random model, error of generated equations: 2.7e-15 (model unit)
path-following rule: 22 labelings, ab error 2.8683 (model unit)
Cr septet, UHF-CCSD/LANL2DZ with core potential
occupied alpha, beta: 10, 4; virtual alpha, beta: 12, 18
doubles array sizes aa, ab, bb: 14400, 8640, 5184
full spin-orbital array: 176400; ratio to blocks: 6.25
UHF <S^2>: 12.00000 (hbar^2)
alpha orbital energies 3d, 4s: -0.7418, -0.4448 Ry
UHF energy (with core potential): -171.315163 Ry
MP2 correlation energy: -0.179211 Ry
CCSD aa doubles part: -0.072578 Ry; largest |t|: 0.0461
CCSD ab doubles part: -0.070054 Ry; largest |t|: 0.0155
CCSD bb doubles part: -0.062086 Ry; largest |t|: 0.0253
CCSD singles part: 0.001442 Ry
CCSD correlation energy: -0.203274 Ry = -2.7657 eV
CCSD total energy: -171.518438 Ry
difference from separate UCCSD code: 2.9e-11 Ry
residual evaluations to convergence: 12
tests ok
```
